# Thermal Quantum-Capacitance Peak of an Isolated Landau Level: a numerical check

```python
"""Thermally broadened quantum capacitance of one isolated Landau level.

Result under test: C_q = e^2 dn/dmu has the peak height e^2 N/(4 kT).
N  : states per area of the level, g e B/h (g = spin and valley copies)
mu : local chemical potential, measured from the same reference as the level
kT : thermal energy;  f : occupation of the level
Example: zero level of graphene in boron nitride below a HfO2 gate stack.
Energies are in eV and capacitances in F/m^2 unless a name says otherwise.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

e, h, hbar, eps0 = const.e, const.h, const.hbar, const.epsilon_0
k_eV = const.k / e

# Inputs (material values are rough and typical)
B, T, copies = 10.0, 200.0, 4
velocity = 1.0e6
t_bn, k_bn = 2.0e-9, 3.5
t_ox, k_ox = 5.0e-9, 20.0
disorder = 5.0e-3
g_factor = 2.0
trap_density = 1.0e12          # per cm^2 and eV
barrier, barrier_mass = 2.0, 0.2

kT = k_eV * T
N = copies * e * B / h
length = math.sqrt(hbar / (e * B))
E1 = velocity * math.sqrt(2 * e * hbar * B) / e
C_peak = e * N / (4 * kT)      # e^2 N/(4 kT), with kT in eV


def sech2(x):
    return 1 / np.cosh(x)**2


def density(mu):
    return N * expit(mu / kT)


def slope(function, x, step):
    return (function(x + step) - function(x - step)) / (2 * step)


# Honeycomb lattice in a field: count zero modes and find the first level.
# Hopping and bond length are one; flux per cell is fluxes/sites.
sites, fluxes = 600, 3
flux = fluxes / sites
for wave_number in (0.0, 0.7, 2.1):
    phase = 2 * np.pi * flux * np.arange(sites) + wave_number
    hop = np.diag(1 + np.exp(1j * phase))
    hop += np.roll(np.eye(sites), 1, axis=0)
    levels = np.sort(np.linalg.svd(hop, compute_uv=False))
    cell_area = 1.5 * math.sqrt(3)
    # Continuum: velocity*hbar = 3/2, 1/length^2 = 2 pi flux/cell_area
    first = 1.5 * math.sqrt(4 * np.pi * flux / cell_area)
    zero_count = int(np.sum(levels < 0.1 * first))
    # Each zero singular value gives one state on each sublattice; spin doubles.
    lattice_copies = 2 * 2 * zero_count / fluxes
    assert lattice_copies == copies
    lattice_first = levels[fluxes:3 * fluxes].mean()
    # Lattice corrections are of the order of the flux per cell.
    assert abs(lattice_first / first - 1) < 0.02


# Explicit grand-canonical sum over particle numbers of a degenerate level.
def mean_number(x, states=40):
    numbers = np.arange(states + 1)
    weights = np.array([math.comb(states, int(j)) for j in numbers], float)
    weights *= np.exp(numbers * x)
    return np.sum(numbers * weights) / np.sum(weights)


for x in (-3.0, -1.0, 0.0, 0.5, 2.0):
    counted = slope(mean_number, x, 1e-4) / 40
    assert abs(counted - sech2(x / 2) / 4) < 1e-7
counted_peak = e * N * slope(mean_number, 0.0, 1e-4) / 40 / kT
assert abs(counted_peak / C_peak - 1) < 1e-6
grid = np.linspace(-6, 6, 241)
counted_grid = [slope(mean_number, x, 1e-4) for x in grid]
assert abs(grid[int(np.argmax(counted_grid))]) < 1e-9


# Width from the numerical derivative; area from quadrature of the profile.
def C_numeric(mu):
    return e * slope(density, mu, 1e-4 * kT)


half_point = brentq(lambda m: C_numeric(m) - C_numeric(0) / 2, 0, 5 * kT)
width = 4 * math.log(1 + math.sqrt(2)) * kT
assert abs(2 * half_point / width - 1) < 1e-5
area = quad(lambda x: C_peak * sech2(x / 2) * kT, -40, 40, points=[0])[0]
assert abs(area / (e * N) - 1) < 1e-8

# Gate stack: differentiate charge against gate voltage parametrically.
C_stack = eps0 / (t_bn / k_bn + t_ox / k_ox)
C_total = 1 / (1 / C_stack + 1 / C_peak)


def gate_voltage(mu):
    return mu + e * (density(mu) - N / 2) / C_stack


step = 1e-4 * kT
charge_change = e * (density(step) - density(-step))
voltage_change = gate_voltage(step) - gate_voltage(-step)
assert abs(charge_change / voltage_change / C_total - 1) < 1e-6

# Neighbouring levels of the graphene ladder, relative to the zero level.
index = np.arange(1, 21)
neighbours = 2 * np.sum(sech2(np.sqrt(index) * E1 / (2 * kT)))
assert neighbours < 0.02


# Gaussian disorder: peak height from quadrature over level energies.
def disordered_peak(thermal):
    reach = min(40 * thermal, 10 * disorder)

    def integrand(energy):
        gauss = math.exp(-energy**2 / (2 * disorder**2))
        gauss /= math.sqrt(2 * np.pi) * disorder
        return gauss * sech2(energy / (2 * thermal)) / (4 * thermal)

    return e * N * quad(integrand, -reach, reach, points=[0], limit=200)[0]


disorder_ratio = disordered_peak(kT) / C_peak
assert abs(disorder_ratio - (1 - disorder**2 / (4 * kT**2))) < 2e-3
T_cold = 4.2
kT_cold = k_eV * T_cold
cold_thermal = e * N / (4 * kT_cold)
cold_disordered = disordered_peak(kT_cold)
cold_limit = e * N / (math.sqrt(2 * np.pi) * disorder)
assert abs(cold_disordered / cold_limit - 1) < 0.02

# Zeeman splitting: two half-levels, differentiated numerically.
zeeman = g_factor * const.physical_constants["Bohr magneton in eV/T"][0] * B
zeeman_ratio = sech2(zeeman / (4 * kT))


def split_density(mu):
    return (density(mu - zeeman / 2) + density(mu + zeeman / 2)) / 2


split_peak = e * slope(split_density, 0, 1e-3 * kT)
assert abs(split_peak / C_peak - zeeman_ratio) < 1e-6

# Exchange energy of one full copy, bare and screened by the level itself.
l_nm = length * 1e9
coupling = e / eps0 * 1e9 / (2 * k_bn)       # eV nm
response = N * 1e-18 / (4 * kT)              # per eV and nm^2


def exchange(chi):
    def integrand(q):
        form = math.exp(-(q * l_nm)**2 / 2)
        return coupling * form * q / (q + coupling * chi * form) / (2 * np.pi)
    return quad(integrand, 0, 12 / l_nm, limit=200)[0]


X_bare, X_screened = exchange(0.0), exchange(response)
X_closed = math.sqrt(np.pi / 2) * coupling / (2 * np.pi * l_nm)
assert abs(X_bare / X_closed - 1) < 1e-7
assert 0 < X_screened < X_bare
exchange_ratio = 1 / (1 - X_screened / (4 * kT))


def mu_mean_field(f):
    return kT * math.log(f / (1 - f)) - X_screened * f


filling_slope = 1 / slope(mu_mean_field, 0.5, 1e-4)
assert abs(filling_slope * 4 * kT / exchange_ratio - 1) < 1e-5

# Traps, insulator field at a full level, and tunnelling through the oxide.
C_trap = e * trap_density * 1e4
field_bn = e * (N / 2) / (eps0 * k_bn)
decay = math.sqrt(2 * barrier_mass * const.m_e * barrier * e) / hbar
transmission = math.exp(-2 * decay * t_ox)

uF = 100.0                                    # F/m^2 to uF/cm^2
print(f"magnetic field: {B:.1f} T")
print(f"temperature: {T:.1f} K")
print(f"spin and valley copies g: {copies}")
print(f"copies counted on honeycomb lattice: {lattice_copies:.0f}")
print(f"lattice/continuum first-level energy: {lattice_first/first:.4f}")
print(f"Fermi velocity: {velocity:.2e} m/s")
print(f"thermal energy kT: {kT*1e3:.3f} meV")
print(f"four times kT: {4*kT*1e3:.2f} meV")
print(f"magnetic length: {l_nm:.3f} nm")
print(f"level degeneracy N: {N*1e-4:.4e} cm^-2")
print(f"first-level energy E1: {E1*1e3:.2f} meV")
print(f"E1/kT: {E1/kT:.3f}")
print(f"peak C_q from formula: {C_peak*uF:.4f} uF/cm^2")
print(f"peak C_q from explicit sum: {counted_peak*uF:.4f} uF/cm^2")
print(f"peak C_q converted: {C_peak*1e3:.3f} fF/um^2")
print(f"full width at half height: {width*1e3:.2f} meV")
print(f"full width / kT: {width/kT:.4f}")
print(f"area under peak (e^2 N)/e: {area*1e6*1e-4:.4f} uC/cm^2")
print(f"nitride thickness: {t_bn*1e9:.1f} nm")
print(f"nitride relative permittivity: {k_bn:.1f}")
print(f"oxide thickness: {t_ox*1e9:.1f} nm")
print(f"oxide relative permittivity: {k_ox:.1f}")
print(f"gate-stack capacitance: {C_stack*uF:.4f} uF/cm^2")
print(f"total capacitance at peak: {C_total*uF:.4f} uF/cm^2")
print(f"neighbour levels, change of peak: {100*neighbours:+.2f} %")
print(f"disorder rms width: {disorder*1e3:.1f} meV")
print(f"disorder, change of peak: {100*(disorder_ratio-1):+.2f} %")
print(f"Zeeman splitting: {zeeman*1e3:.3f} meV")
print(f"Zeeman, change of peak: {100*(zeeman_ratio-1):+.3f} %")
print(f"bare exchange energy X: {X_bare*1e3:.2f} meV")
print(f"bare X/(4kT): {X_bare/(4*kT):.3f}")
print(f"exchange energy X screened by the level alone: {X_screened*1e3:.2f} meV")
print(f"screened X/(4kT): {X_screened/(4*kT):.3f}")
print(f"exchange screened by the level alone (no oxide, gate or inter-level screening), change of peak: {100*(exchange_ratio-1):+.1f} %")
print(f"trap density: {trap_density:.1e} cm^-2 eV^-1")
print(f"trap capacitance: {C_trap*uF:.3f} uF/cm^2")
print(f"trap capacitance / peak C_q: {100*C_trap/C_peak:.1f} %")
print(f"nitride field at full level: {field_bn*1e-8:.3f} MV/cm")
print(f"oxide barrier height: {barrier:.1f} eV")
print(f"oxide tunnelling mass: {barrier_mass:.2f} electron masses")
print(f"oxide tunnelling probability: {transmission:.1e}")
print(f"cold comparison temperature: {T_cold:.1f} K")
print(f"cold kT: {kT_cold*1e3:.3f} meV")
print(f"cold peak, thermal formula: {cold_thermal*uF:.1f} uF/cm^2")
print(f"cold peak with disorder: {cold_disordered*uF:.2f} uF/cm^2")
print(f"zero-temperature disorder limit: {cold_limit*uF:.2f} uF/cm^2")
print("checks complete")
```

It prints:

```
magnetic field: 10.0 T
temperature: 200.0 K
spin and valley copies g: 4
copies counted on honeycomb lattice: 4
lattice/continuum first-level energy: 0.9954
Fermi velocity: 1.00e+06 m/s
thermal energy kT: 17.235 meV
four times kT: 68.94 meV
magnetic length: 8.113 nm
level degeneracy N: 9.6720e+11 cm^-2
first-level energy E1: 114.74 meV
E1/kT: 6.657
peak C_q from formula: 2.2478 uF/cm^2
peak C_q from explicit sum: 2.2478 uF/cm^2
peak C_q converted: 22.478 fF/um^2
full width at half height: 60.76 meV
full width / kT: 3.5255
area under peak (e^2 N)/e: 0.1550 uC/cm^2
nitride thickness: 2.0 nm
nitride relative permittivity: 3.5
oxide thickness: 5.0 nm
oxide relative permittivity: 20.0
gate-stack capacitance: 1.0779 uF/cm^2
total capacitance at peak: 0.7285 uF/cm^2
neighbour levels, change of peak: +1.10 %
disorder rms width: 5.0 meV
disorder, change of peak: -2.02 %
Zeeman splitting: 1.158 meV
Zeeman, change of peak: -0.028 %
bare exchange energy X: 63.56 meV
bare X/(4kT): 0.922
exchange energy X screened by the level alone: 18.79 meV
screened X/(4kT): 0.273
exchange screened by the level alone (no oxide, gate or inter-level screening), change of peak: +37.5 %
trap density: 1.0e+12 cm^-2 eV^-1
trap capacitance: 0.160 uF/cm^2
trap capacitance / peak C_q: 7.1 %
nitride field at full level: 0.250 MV/cm
oxide barrier height: 2.0 eV
oxide tunnelling mass: 0.20 electron masses
oxide tunnelling probability: 8.5e-15
cold comparison temperature: 4.2 K
cold kT: 0.362 meV
cold peak, thermal formula: 107.0 uF/cm^2
cold peak with disorder: 12.26 uF/cm^2
zero-temperature disorder limit: 12.36 uF/cm^2
checks complete
```
